# Thermal occupation of soft and stiff phonons in a gate insulator

## Problem

The channel of a field-effect transistor lies close to a polar gate insulator. When the ions of the insulator vibrate, their electric field reaches into the channel and scatters the electrons there. This is remote phonon scattering. Its strength depends partly on how many phonons are thermally present.

Compare two vibrational modes, a soft one with quantum $E_1=20$ meV and a stiff one with quantum $E_2=60$ meV. These are round model values. Each mode is harmonic and in equilibrium at $T=300$ K. Energies are given in meV, the natural unit here, and Boltzmann's constant is $k_B=0.086173$ meV/K.

**(a)** Derive the mean number of quanta $n$ in a mode of quantum $E$ at temperature $T$.

**(b)** Show that at 300 K the occupation of the 20 meV mode is nearly eight times that of the 60 meV mode.

**(c)** Two quick estimates of this ratio are the classical one, $n\approx k_BT/E$, and the ratio of the Boltzmann factors $e^{-E/k_BT}$. Explain why both fall short. How does the ratio change with temperature, and where does it equal eight?

**(d)** The potential felt by an electron is linear in the displacement of the mode. Find the thermal weights of phonon absorption and phonon emission. Compare the two modes for an electron with enough energy to emit either phonon.

**(e)** Average the scattering rate over a dilute thermal electron gas in one parabolic two-dimensional subband. Take the coupling to be independent of wavevector and equal for both modes.

**(f)** May one conclude that the soft mode lowers the channel mobility by a factor of eight?

## Solution

### (a) The mean occupation

A harmonic mode has the levels $E(v+\tfrac12)$ with $v=0,1,2,\dots$, where $v$ is the number of quanta. In equilibrium the probability of level $v$ is proportional to $e^{-E(v+1/2)/k_BT}$. No chemical potential appears, because the number of phonons is not conserved: the bath can create and remove them freely.

The factor $e^{-E/2k_BT}$ is common to all levels and cancels on normalization. With

$$r=e^{-E/k_BT},\qquad 0<r<1,$$

the probabilities are $P_v=r^v/S$, where $S=1+r+r^2+\dots$. Multiplying the series by $r$ removes its first term, so $S-rS=1$ and

$$S=\frac{1}{1-r},\qquad P_v=(1-r)\,r^v .$$

The mean number of quanta is $n=\sum_v vP_v$. Since $r\,\frac{d}{dr}r^v=v\,r^v$, the required sum follows from $S$ by differentiation:

$$\sum_v v\,r^v=r\frac{d}{dr}\frac{1}{1-r}=\frac{r}{(1-r)^2}.$$

Multiplication by $1-r$ gives

$$n=\frac{r}{1-r}=\frac{1}{e^{E/k_BT}-1}.$$

The last form results from dividing numerator and denominator by $r$. This is the Bose–Einstein occupation with zero chemical potential.

### (b) The ratio at 300 K

Let $n_1$ and $n_2$ be the occupations of the soft and the stiff mode, and let

$$x=\frac{E_1}{k_BT},\qquad y=e^{x}.$$

Because $E_2=3E_1$, the exponential for the stiff mode is $e^{3x}=y^3$. Hence

$$\frac{n_1}{n_2}=\frac{y^3-1}{y-1}.$$

The numerator factorizes as $y^3-1=(y-1)(y^2+y+1)$, which can be confirmed by multiplying out. The factor $y-1$ is not zero at finite temperature and cancels:

$$R\equiv\frac{n_1}{n_2}=1+y+y^2 .$$

The thermal energy is

$$k_BT=0.086173\times300\ \text{meV}=25.852\ \text{meV},$$

so that $x=20/25.852=0.7736$, $y=2.1676$ and $y^2=4.6986$. The ratio is

$$R=1+2.1676+4.6986=7.866 .$$

This is 1.7 percent below eight, which proves the statement. The separate occupations, with $y^3=10.1849$, are

$$n_1=\frac{1}{2.1676-1}=0.856,\qquad n_2=\frac{1}{10.1849-1}=0.109 .$$

The soft mode therefore holds a little less than one quantum on average, and the stiff mode about one tenth of a quantum. A fractional value is no contradiction: each energy level has a whole number of quanta, and $n$ is an average over levels.

### (c) The two estimates and the role of temperature

**The classical estimate.** If $E\ll k_BT$, then $e^{E/k_BT}-1\approx E/k_BT$ and $n\approx k_BT/E$. The ratio would be $E_2/E_1=3$. The condition is not met here: $E_1/k_BT=0.77$ and $E_2/k_BT=2.32$. To see the direction of the error, write $u=E/k_BT$ and divide the classical occupation by the true one:

$$\frac{1/u}{n}=\frac{e^u-1}{u}=1+\frac{u}{2}+\frac{u^2}{6}+\dots$$

All terms are positive, so the classical formula overstates both occupations, and the error factor grows with $u$. The stiff mode is overstated more, which makes the estimated ratio too small.

**The Boltzmann factors.** Their ratio is

$$\frac{r_1}{r_2}=e^{(E_2-E_1)/k_BT}=y^2=4.70 .$$

This number has a definite meaning. The probability that a mode holds at least one quantum is $1-P_0=1-(1-r)=r$. It is 46 percent for the soft mode and 9.8 percent for the stiff one. The ratio 4.70 thus compares how often the two modes are excited, but not how strongly. Given that a mode is excited, its mean number of quanta is

$$\frac{n}{r}=\frac{1}{1-r}=n+1,$$

where the last step uses $n+1=\frac{r}{1-r}+\frac{1-r}{1-r}$. This is 1.856 for the soft mode and 1.109 for the stiff one. The occupation ratio is the product of both effects:

$$R=\frac{r_1}{r_2}\,\frac{n_1+1}{n_2+1}=4.6986\times\frac{1.8564}{1.1089}=7.87 .$$

The soft mode is excited more often, and when excited it more often carries several quanta.

**Temperature.** As $T$ rises, $x$ falls, $y$ falls, and so does $R=1+y+y^2$. Inserting the temperature into $y$ gives $R=14.4$ at 200 K and $R=5.98$ at 400 K. The factor of nearly eight thus belongs to room temperature and is not a property of the two modes alone.

There are two limits. When $k_BT$ is far above both quanta, $y\approx1+x$ and $y^2\approx1+2x$ to first order in $x$, so

$$R\approx3+3x\longrightarrow3,$$

the classical value. When $k_BT$ is far below $E_1$, $y$ is large, and

$$R=y^2\left(1+\frac1y+\frac1{y^2}\right)\approx y^2 .$$

The Boltzmann estimate then becomes accurate, because an excited mode almost always holds just one quantum. The ratio grows without bound on cooling, although both occupations vanish.

The ratio equals eight when $1+y+y^2=8$, that is, when $y^2+y-7=0$. The positive root is

$$y=\frac{-1+\sqrt{1+28}}{2}=\frac{\sqrt{29}-1}{2}=2.1926 .$$

The other root is negative and cannot be an exponential. From $y=e^{E_1/k_BT}$ one finds

$$T=\frac{E_1}{k_B\ln y}=295.6\ \text{K},$$

a few kelvin below the temperature of the problem.

### (d) Absorption and emission

Let $q$ be the displacement of the mode in dimensionless form and $p$ its conjugate momentum, with $[q,p]=i$ and

$$H=\frac{E}{2}\left(p^2+q^2\right).$$

Define $a=(q+ip)/\sqrt2$ and $a^\dagger=(q-ip)/\sqrt2$. Then

$$a^\dagger a=\tfrac12\left(q^2+p^2+i[q,p]\right)=\tfrac12\left(q^2+p^2-1\right),$$

so $H=E(a^\dagger a+\tfrac12)$, and $a^\dagger a$ has the value $v$ in level $|v\rangle$. The opposite order changes the sign of the commutator term, which gives $aa^\dagger=a^\dagger a+1$.

The state $a|v\rangle$ has one quantum less, since

$$a^\dagger a\,a|v\rangle=(aa^\dagger-1)a|v\rangle=a(a^\dagger a-1)|v\rangle=(v-1)\,a|v\rangle .$$

Its squared norm is $\langle v|a^\dagger a|v\rangle=v$. In the same way $a^\dagger|v\rangle$ has one quantum more, and its squared norm is $\langle v|aa^\dagger|v\rangle=v+1$. With $q=(a+a^\dagger)/\sqrt2$ this gives

$$|\langle v-1|q|v\rangle|^2=\frac v2,\qquad |\langle v+1|q|v\rangle|^2=\frac{v+1}{2}.$$

All other matrix elements of $q$ from $|v\rangle$ vanish. To lowest order in the coupling, the transition rate is proportional to the squared matrix element of the potential, and the potential is linear in $q$. When the electron absorbs a phonon, the mode loses a quantum; when it emits one, the mode gains a quantum. Averaging over $P_v$ and dropping the common factor $\tfrac12$ gives the weights

$$\text{absorption: } n,\qquad\text{emission: } n+1 .$$

The extra 1 is spontaneous emission, which remains when no phonons are present.

An electron that can emit either phonon has the combined weight $2n+1$ for each mode. If the potential per unit of the dimensionless $q$ is equally strong for both, the two modes compare as

$$\frac{2n_1+1}{2n_2+1}=\frac{2.713}{1.218}=2.23 .$$

For such an electron the advantage of the soft mode is much smaller than the occupation ratio, because spontaneous emission adds the same amount to both modes. This ratio also has different limits. On cooling, both occupations vanish and it tends to 1, whereas $R$ diverges. At high temperature $n\approx k_BT/E\gg1$ in both modes, the extra 1 is negligible, and it tends to 3, as $R$ does.

### (e) The average over thermal electrons

The combined weight applies only to electrons whose kinetic energy $\varepsilon$, measured from the subband bottom, exceeds the phonon quantum. A slower electron has no final state to fall into.

The number of final states per unit energy is needed next. In a layer of area $A$, the states of one spin with wavevector below $\kappa$ number

$$\frac{A}{(2\pi)^2}\,\pi\kappa^2=\frac{A\kappa^2}{4\pi}=\frac{A\,m\,\varepsilon}{2\pi\hbar^2},$$

where $\varepsilon=\hbar^2\kappa^2/2m$ and $m$ is the effective mass. This is linear in $\varepsilon$, so the density of states is constant. The scattering potential does not flip the spin, and in a dilute gas practically all final states are empty. With a constant coupling and one phonon energy for all wavevectors, the rate for an electron of energy $\varepsilon$ is

$$W(\varepsilon)=\Gamma\left[n+(n+1)\,\theta(\varepsilon-E)\right].$$

Here $\theta$ is 1 for positive argument and 0 otherwise. The constant $\Gamma$ contains the coupling and the density of states, and by assumption it is the same for both modes.

Since the density of states is constant, the energies of the dilute gas are distributed as $e^{-\varepsilon/k_BT}/k_BT$. The fraction of electrons able to emit is

$$\int_E^\infty\frac{d\varepsilon}{k_BT}\,e^{-\varepsilon/k_BT}=e^{-E/k_BT}=r .$$

This is 46 percent for the 20 meV phonon and 9.8 percent for the 60 meV phonon. The same numbers appeared in (c) as the probabilities that a mode is excited, because both are the Boltzmann factor of the same energy at the same temperature.

The average rate is therefore

$$\langle W\rangle=\Gamma\left[n+(n+1)r\right].$$

From $n+1=1/(1-r)$ it follows that $(n+1)r=r/(1-r)=n$, and so

$$\langle W\rangle=2n\,\Gamma .$$

Emission and absorption contribute equally. This is what equilibrium demands: the electrons must on average return as many phonons to the mode as they take from it. The stronger weight of emission is compensated by the smaller number of electrons that can emit.

In units of $\Gamma$ the average rates are 1.713 for the soft mode and 0.218 for the stiff mode. Their ratio is $2n_1/2n_2=R=7.87$. Within this model the occupation ratio is thus also the ratio of the average scattering rates, even though spontaneous emission has been included. The result is limited to a dilute gas. In a strongly turned-on transistor the channel electrons can be degenerate, and occupied final states then change the average.

### (f) What follows for the mobility

The factor of eight may not be transferred to the mobility, for three reasons.

First, the mobility is governed by an average of the relaxation time, not of the rate, and the ratio of the rates depends strongly on electron energy. In the model of (e) there are three ranges:

- Below 20 meV an electron can only absorb. The ratio is $n_1/n_2=7.87$.
- Between 20 and 60 meV it can emit the soft phonon but not the stiff one. The ratio is $(2n_1+1)/n_2=2.713/0.1089$, about 25.
- Above 60 meV it can emit both. The ratio is 2.23.

An average of $1/W$ weights these ranges differently from an average of $W$. With constant coupling all final directions are equally likely, so the relaxation time is $1/W$, and the mobility is proportional to its average with the weight $\varepsilon\,e^{-\varepsilon/k_BT}$. The part of this weight above the emission threshold is $(1+E/k_BT)\,e^{-E/k_BT}$, which is 0.818 for the soft mode and 0.326 for the stiff one. If each mode in turn were the sole source of scattering, the averages of $1/W$ in units of $1/\Gamma$ would be

$$\frac{0.182}{0.856}+\frac{0.818}{2.713}=0.514,\qquad \frac{0.674}{0.1089}+\frac{0.326}{1.218}=6.46 .$$

The mobilities would then differ by a factor of about 12.6, not by $R$.

Second, other processes scatter the electrons too, such as interface roughness, charged defects and the phonons of the channel itself. Let them add a rate $g>0$ at a given energy, and let $W_1>W_2$ be the rates due to the soft and the stiff mode. Then

$$\frac{g+W_1}{g+W_2}<\frac{W_1}{W_2},$$

because cross-multiplication turns this into $gW_2+W_1W_2<gW_1+W_1W_2$, which is true for $W_2<W_1$. At that energy the additional scattering dilutes the effect of exchanging one mode for the other. If $g$ is much larger than both phonon rates at all energies that carry the current, the exchange hardly matters for the mobility either. For weaker scattering the outcome depends on how $g$ varies with energy. In the model above, a constant $g=\Gamma$ lowers the mobility ratio from 12.6 to 2.4. A rate of the same size that acts only above 60 meV raises it slightly, to 13.2, because it suppresses the contribution of the electrons for which the two modes differ least.

Third, the coupling is in general neither equal for the two modes nor independent of wavevector. In a charge-free region outside the insulator, the potential of a vibration with in-plane wavevector $\kappa$ obeys Laplace's equation (with retardation neglected). For a dependence $e^{i\kappa s}f(z)$, with $s$ along the insulator surface and $z$ the distance from that surface, this equation reads $f''=\kappa^2f$. The solution that stays finite far away is $f\propto e^{-\kappa z}$. At a distance $d$ the squared coupling thus carries a factor $e^{-2\kappa d}$, which suppresses short-wavelength vibrations. A spacer layer between the insulator and the channel makes use of this decay. The mobile electrons also modify the potential. They often weaken it by screening, but because it oscillates at the phonon frequency, their response can also strengthen it at some wavevectors.

What remains is a statement about one ingredient, and it bears directly on insulators of high permittivity. Consider an ion of charge $Z$ and mass $M$, bound harmonically with angular frequency $\omega$. A static field $F$ displaces it by $ZF/M\omega^2$, which creates the dipole moment

$$\frac{Z^2F}{M\omega^2}.$$

For given charge and mass, a softer mode gives a larger static polarization. In this simple picture the soft bulk vibrations that raise the permittivity are also well populated at room temperature.

The remote field, however, comes from vibrations bound to the insulator surface, and these are stiffer. For a thick insulator next to a thick channel material, the potential decays as $e^{-\kappa|z|}$ on both sides of the surface. Continuity of the normal displacement field then requires $\epsilon(\omega_s)=-\epsilon_c$, where $\omega_s$ is the frequency of the surface vibration and $\epsilon_c$ the relative permittivity of the channel material. For a single undamped vibration with transverse bulk frequency $\omega_b$, the insulator has

$$\epsilon(\omega)=\epsilon_\infty+\frac{\epsilon_0-\epsilon_\infty}{1-\omega^2/\omega_b^2},$$

where $\epsilon_0$ and $\epsilon_\infty$ are its static and high-frequency relative permittivities. The condition gives

$$\frac{\omega_s^2}{\omega_b^2}=\frac{\epsilon_0+\epsilon_c}{\epsilon_\infty+\epsilon_c}>1 .$$

With the model values $\epsilon_0=22$, $\epsilon_\infty=5$ and $\epsilon_c=11.7$, a bulk quantum of 20 meV becomes a surface quantum of 28.4 meV, and the occupation at 300 K falls from 0.86 to 0.50. The quanta compared in this problem must therefore be those of the vibrations that actually scatter the electrons. At 300 K, a 20 meV mode offers an electron nearly eight times as many phonons to absorb as a 60 meV mode. The resulting loss of mobility has to be calculated with the actual couplings, the layer geometry, screening and the competing scattering processes.
